# Why D1 is at least √2 times T1 for closed shells: a numerical check

```python
"""
Result under test, for a closed-shell coupled-cluster singles matrix t:
    sqrt(2) T1 <= sqrt(2 n / r) T1 <= D1 <= sqrt(2 n) T1
t[i, a] : spatial amplitudes, singles operator = sum t[i, a] E_ai
n, v    : correlated occupied and virtual spatial orbitals; r = min(n, v)
T1      : Frobenius norm of t / sqrt(2 n)      (2 n correlated electrons)
D1      : largest singular value of t
Also tested: orbital invariance, D1 as the tangent of an angle between
occupied spaces, and the behaviour for noninteracting fragments.
"""
import numpy as np
from scipy.linalg import expm, subspace_angles, block_diag
from pyscf import gto, scf, cc, ao2mo, lib

lib.num_threads(1)
rng = np.random.default_rng(7)


def t1_diagnostic(t):
    return np.linalg.norm(t) / np.sqrt(2 * t.shape[0])


def d1_diagnostic(t):
    return np.linalg.svd(t, compute_uv=False)[0]


def random_orthogonal(size):
    return np.linalg.qr(rng.normal(size=(size, size)))[0]


# ---- Bounds and sharpness, at and around the extremal matrices ----
for n, v in [(3, 5), (4, 4), (5, 2), (1, 6)]:
    r = min(n, v)
    isometry = random_orthogonal(n)[:, :r] @ random_orthogonal(v)[:r, :]
    for noise in [0.0, 0.01, 0.1, 1.0, 10.0]:
        for _ in range(50):
            t = 0.1 * (isometry + noise * rng.normal(size=(n, v)))
            ratio = d1_diagnostic(t) / t1_diagnostic(t)
            assert ratio >= np.sqrt(2) - 1e-12
            assert ratio >= np.sqrt(2 * n / r) - 1e-12
            assert ratio <= np.sqrt(2 * n) + 1e-12
            if noise == 0.0:
                assert abs(ratio - np.sqrt(2 * n / r)) < 1e-12
    rank_one = np.outer(rng.normal(size=n), rng.normal(size=v))
    ratio = d1_diagnostic(rank_one) / t1_diagnostic(rank_one)
    assert abs(ratio - np.sqrt(2 * n)) < 1e-12

# ---- Explicit Fock space: 2 occupied and 2 virtual spatial orbitals ----
modes = 8
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for k in range(modes):
    op = np.eye(1)
    for j in range(modes):
        op = np.kron(op, parity if j < k else lower if j == k else np.eye(2))
    annihilate.append(op)


def spin_summed(p, q):
    return sum(annihilate[2 * p + s].T @ annihilate[2 * q + s]
               for s in range(2))


reference = np.zeros(2 ** modes)
reference[0] = 1.0
for k in range(4):
    reference = annihilate[k].T @ reference
t_small = 0.4 * rng.normal(size=(2, 2))
singles = sum(t_small[i, a] * spin_summed(2 + a, i)
              for i in range(2) for a in range(2))
singles_norm2 = np.linalg.norm(singles @ reference) ** 2
assert abs(singles_norm2 - 2 * np.linalg.norm(t_small) ** 2) < 1e-12
rotated_state = expm(singles) @ reference
rotated_state /= np.linalg.norm(rotated_state)
density = np.array([[rotated_state @ spin_summed(p, q) @ rotated_state
                     for q in range(4)] for p in range(4)])
orbitals = np.vstack([np.eye(2), t_small.T])
projector = orbitals @ np.linalg.solve(orbitals.T @ orbitals, orbitals.T)
assert np.allclose(density, 2 * projector, atol=1e-11)


# ---- Noninteracting Hubbard dimers ----
hopping, repulsion, offset = 1.0, 2.0, 1.0


def dimer_matrix(delta):
    return np.array([[-delta / 2, -hopping], [-hopping, delta / 2]]) \
        - repulsion / 2 * np.eye(2)


def dimers_ccsd(deltas):
    """CCSD singles and orbitals for dimers with two electrons each."""
    h = block_diag(*[dimer_matrix(d) for d in deltas])
    size, n_occ = len(h), len(deltas)
    eri = np.zeros((size,) * 4)
    for site in range(size):
        eri[site, site, site, site] = repulsion
    model = gto.M(verbose=0)
    model.nelectron = 2 * n_occ
    model.incore_anyway = True
    field = scf.RHF(model)
    field.get_hcore = lambda *args: h
    field.get_ovlp = lambda *args: np.eye(size)
    field._eri = ao2mo.restore(8, eri, size)
    field.conv_tol = 1e-12
    start = np.linalg.eigh(h)[1][:, :n_occ]
    field.kernel(dm0=2 * start @ start.T)
    assert field.converged
    solver = cc.CCSD(field)
    solver.conv_tol, solver.conv_tol_normt = 1e-11, 1e-8
    solver.max_cycle = 200
    solver.kernel()
    assert solver.converged
    return solver.t1, field.mo_coeff


t_polar, mo_polar = dimers_ccsd([offset])
h_polar = dimer_matrix(offset)
h_exact = np.kron(h_polar, np.eye(2)) + np.kron(np.eye(2), h_polar)
h_exact += np.diag([repulsion, 0.0, 0.0, repulsion])
exact = np.linalg.eigh(h_exact)[1][:, 0].reshape(2, 2)
exact_mo = mo_polar.T @ exact @ mo_polar
exact_single = abs(exact_mo[1, 0] / exact_mo[0, 0])
assert abs(exact_single - abs(t_polar[0, 0])) < 1e-6
assert exact_single > 1e-3

t_other, _ = dimers_ccsd([2 * offset])
t_pair, _ = dimers_ccsd([offset, 2 * offset])
separate = np.sort([d1_diagnostic(t_polar), d1_diagnostic(t_other)])
together = np.sort(np.linalg.svd(t_pair, compute_uv=False))
assert np.allclose(separate, together, atol=1e-6)
mean_square = (t1_diagnostic(t_polar) ** 2 + t1_diagnostic(t_other) ** 2) / 2
assert abs(t1_diagnostic(t_pair) ** 2 - mean_square) < 1e-7

t_symmetric, _ = dimers_ccsd([0.0])
assert np.linalg.norm(t_symmetric) < 1e-7
dilution = []
for bystanders in [0, 1, 3]:
    t_mix, _ = dimers_ccsd([offset] + [0.0] * bystanders)
    T1_mix, D1_mix = t1_diagnostic(t_mix), d1_diagnostic(t_mix)
    assert abs(D1_mix - exact_single) < 1e-6
    expected = t1_diagnostic(t_polar) / np.sqrt(1 + bystanders)
    assert abs(T1_mix - expected) < 1e-6
    dilution.append((bystanders, T1_mix, D1_mix))

# ---- TiO2 molecule, RHF-CCSD/def2-SVP, model geometry ----
bond, angle = 1.65, 110.0
half = np.radians(angle / 2)
x, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["Ti", (0, 0, 0)], ["O", (x, 0, z)], ["O", (-x, 0, z)]],
            basis="def2-svp", unit="Angstrom", verbose=0)
mol.incore_anyway = True
mf = scf.RHF(mol)
mf.conv_tol, mf.max_cycle = 1e-10, 100
mf.kernel()
stable = False
for attempt in range(4):
    if mf.converged:
        trial = mf.stability()[0]
        change = mf.make_rdm1(trial, mf.mo_occ) - mf.make_rdm1()
        stable = np.linalg.norm(change) < 1e-6
        if stable:
            break
    else:
        trial = mf.mo_coeff
    second_order = mf.newton()
    second_order.max_cycle = 100
    second_order.kernel(trial, mf.mo_occ)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-10, 100
    mf.kernel(dm0=second_order.make_rdm1())
assert mf.converged and stable

frozen = 7
assert mf.mo_energy[frozen - 1] < -10 < mf.mo_energy[frozen]
ccsd = cc.CCSD(mf, frozen=frozen)
ccsd.conv_tol, ccsd.conv_tol_normt, ccsd.max_cycle = 1e-9, 1e-6, 100
ccsd.kernel()
assert ccsd.converged
t, t2 = ccsd.t1, ccsd.t2
n, v = t.shape
r = min(n, v)
T1, D1 = t1_diagnostic(t), d1_diagnostic(t)
sigma = np.linalg.svd(t, compute_uv=False)
n_eff = np.sum(t ** 2) / D1 ** 2
assert np.sqrt(2) * T1 <= np.sqrt(2 * n / r) * T1 + 1e-14
assert np.sqrt(2 * n / r) * T1 <= D1 <= np.sqrt(2 * n) * T1
assert abs(D1 / T1 - np.sqrt(2 * n / n_eff)) < 1e-10

# Angle between the reference occupied space and the singles-rotated one.
space_reference = np.vstack([np.eye(n), np.zeros((v, n))])
space_rotated = np.vstack([np.eye(n), t.T])
theta = np.max(subspace_angles(space_reference, space_rotated))
assert abs(np.tan(theta) - D1) < 1e-10

# Rotated amplitudes must solve equations rebuilt in rotated orbitals.
U, V = random_orthogonal(n), random_orthogonal(v)
mo_rotated = mf.mo_coeff.copy()
mo_rotated[:, frozen:frozen + n] = mf.mo_coeff[:, frozen:frozen + n] @ U
mo_rotated[:, frozen + n:] = mf.mo_coeff[:, frozen + n:] @ V
t_rot = np.ascontiguousarray(U.T @ t @ V)
t2_rot = np.ascontiguousarray(
    np.einsum("ijab,ik,jl,ac,bd->klcd", t2, U, U, V, V, optimize=True))
ccsd_rot = cc.CCSD(mf, frozen=frozen, mo_coeff=mo_rotated)
integrals = ccsd_rot.ao2mo(mo_rotated)
t_next, t2_next = ccsd_rot.update_amps(t_rot, t2_rot, integrals)
# The tolerance reflects the 1e-6 convergence of the amplitudes.
residual = max(np.abs(t_next - t_rot).max(), np.abs(t2_next - t2_rot).max())
assert residual < 1e-5
assert abs(d1_diagnostic(t_next) - D1) < 1e-4
assert abs(t1_diagnostic(t_next) - T1) < 1e-4

# ---- Numbers for the text ----
print("TiO2 molecule, RHF-CCSD/def2-SVP")
print(f"Ti-O distance: {bond:.2f} angstrom")
print(f"O-Ti-O angle: {angle:.0f} degrees")
print(f"basis functions: {mol.nao}")
print(f"all electrons: {mol.nelectron}")
print(f"frozen orbitals: {frozen}")
print(f"correlated occupied orbitals n: {n}")
print(f"virtual orbitals v: {v}")
print(f"correlated electrons N: {2 * n}")
print(f"RHF energy: {mf.e_tot:.6f} hartree")
print(f"CCSD correlation energy: {ccsd.e_corr:.6f} hartree")
print("singular values of t (dimensionless):")
for first in range(0, n, 4):
    print("  " + "  ".join(f"{s:.5f}" for s in sigma[first:first + 4]))
print(f"Frobenius norm of t: {np.linalg.norm(t):.5f}")
print(f"T1: {T1:.5f}")
print(f"D1: {D1:.5f}")
print(f"sqrt(2) T1, lower bound on D1: {np.sqrt(2) * T1:.5f}")
print(f"sqrt(2n) T1, upper bound on D1: {np.sqrt(2 * n) * T1:.5f}")
print(f"D1/T1: {D1 / T1:.4f}")
print(f"n_eff: {n_eff:.4f}")
print(f"share of largest value in norm squared: {1 / n_eff:.4f}")
print(f"largest orbital-space angle: {np.degrees(theta):.3f} degrees")
T1_all = np.linalg.norm(t) / np.sqrt(mol.nelectron)
print(f"T1 if frozen electrons were counted: {T1_all:.5f}")
print(f"T1 with spin-orbital norm: {np.sqrt(2) * T1:.5f}")
print(f"rotated-orbital residual: {residual:.1e}")
print("Hubbard dimers (energies in units of the hopping)")
print(f"U: {repulsion:.1f}, site-energy difference: {offset:.1f}")
print(f"exact single amplitude, polar dimer: {exact_single:.6f}")
for bystanders, T1_mix, D1_mix in dilution:
    print(f"bystanders {bystanders}: T1 {T1_mix:.6f}, D1 {D1_mix:.6f}, "
          f"D1/T1 {D1_mix / T1_mix:.4f}")
print("checks complete")
```

Running it gives:

```
TiO2 molecule, RHF-CCSD/def2-SVP
Ti-O distance: 1.65 angstrom
O-Ti-O angle: 110 degrees
basis functions: 59
all electrons: 38
frozen orbitals: 7
correlated occupied orbitals n: 12
virtual orbitals v: 40
correlated electrons N: 24
RHF energy: -997.855310 hartree
CCSD correlation energy: -0.692978 hartree
singular values of t (dimensionless):
  0.10637  0.08399  0.07159  0.06863
  0.05366  0.01772  0.01252  0.01248
  0.01171  0.00862  0.00573  0.00485
Frobenius norm of t: 0.17883
T1: 0.03650
D1: 0.10637
sqrt(2) T1, lower bound on D1: 0.05162
sqrt(2n) T1, upper bound on D1: 0.17883
D1/T1: 2.9141
n_eff: 2.8262
share of largest value in norm squared: 0.3538
largest orbital-space angle: 6.072 degrees
T1 if frozen electrons were counted: 0.02901
T1 with spin-orbital norm: 0.05162
rotated-orbital residual: 1.1e-09
Hubbard dimers (energies in units of the hopping)
U: 2.0, site-energy difference: 1.0
exact single amplitude, polar dimer: 0.031617
bystanders 0: T1 0.022357, D1 0.031617, D1/T1 1.4142
bystanders 1: T1 0.015809, D1 0.031617, D1/T1 2.0000
bystanders 3: T1 0.011178, D1 0.031617, D1/T1 2.8284
checks complete
```
